# Ghost-node and one-sided surface recombination in a wafer diffusion solver: test program

```python
# Result under test: the lowest decay rate of excess carriers in a wafer with
# surface recombination converges as h^2 when the surface condition is imposed
# with a ghost node, and as h when a one-sided surface gradient is used
# (finite, non-zero surface recombination velocity).
# D: diffusion coefficient, S: surface recombination velocity (both faces),
# W: wafer thickness, N: number of cells, h = W/N, a = W/2, sigma = S/D,
# alpha: wavenumber of the lowest mode, b = sigma*a (dimensionless).
# "decay" means the surface part D*alpha^2; the bulk rate 1/tau is added to it.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import jn_zeros


def mode_root(b, branch=0):
    """Root z = alpha*a of z*tan(z) = b for the even modes."""
    return brentq(lambda z: z*np.sin(z) - b*np.cos(z),
                  branch*np.pi, branch*np.pi + np.pi/2, xtol=1e-14)


def exact_decay(D, S, W, branch=0):
    return D*(mode_root(S*W/(2*D), branch)/(W/2))**2


def scheme_decay(N, D, S, W, kind, mode=0):
    """Eigenvalue of the symmetrised finite-difference matrix."""
    h = W/N
    g = h*S/D
    if kind == "ghost":
        diag = np.full(N + 1, 2.0)
        diag[[0, -1]] += 2*g
        off = -np.ones(N)
        off[[0, -1]] = -np.sqrt(2)
    else:
        diag = np.full(N - 1, 2.0)
        diag[[0, -1]] -= 1/(1 + g)
        off = -np.ones(N - 2)
    value = eigh_tridiagonal(diag, off, eigvals_only=True, select="i",
                             select_range=(mode, mode))[0]
    return D*value/h**2


def discrete_mode_decay(N, D, S, W, kind):
    """Decay rate from the closed condition on the discrete wavenumber q."""
    h, a, sigma = W/N, W/2, S/D

    def condition(q):
        if kind == "ghost":
            return np.sin(q*h)/h*np.sin(q*a) - sigma*np.cos(q*a)
        return (2/h*np.sin(q*h/2)*np.sin(q*(a - h/2))
                - sigma*np.cos(q*a))
    q = brentq(condition, 0, np.pi/(2*a), xtol=1e-14)
    return 4*D/h**2*np.sin(q*h/2)**2


def error_coefficients(D, S, W):
    """Derived factors of h (one-sided) and h^2 (ghost) in the rate error."""
    a, sigma = W/2, S/D
    alpha = mode_root(sigma*a)/a
    G = sigma + a*(alpha**2 + sigma**2)
    return D*alpha**4/G, D*alpha**4/12*(4*sigma/G - 1)


def ghost_operator(N, D, S, W):
    """Diffusion stencil applied to unit vectors with explicit ghost values."""
    h = W/N
    columns = []
    for n in np.eye(N + 1):
        left = n[1] - 2*h*S/D*n[0]
        right = n[-2] - 2*h*S/D*n[-1]
        padded = np.concatenate(([left], n, [right]))
        columns.append(D*np.diff(padded, 2)/h**2)
    return np.array(columns).T


def cell_balance_decay(N, D, S, W, end_storage):
    """Decay from cell balances; end_storage = 1 keeps the half-cells."""
    h = W/N
    K = D/h*(2*np.eye(N + 1) - np.eye(N + 1, k=1) - np.eye(N + 1, k=-1))
    K[0, 0] = K[-1, -1] = D/h + S
    storage = np.full(N + 1, h)
    storage[[0, -1]] = end_storage*h/2
    inverse_rates = np.linalg.eigvals(np.linalg.solve(K, np.diag(storage)))
    return 1/np.max(inverse_rates.real)


def observed_order(N, D, S, W, kind):
    exact = exact_decay(D, S, W)
    coarse = scheme_decay(N, D, S, W, kind) - exact
    fine = scheme_decay(2*N, D, S, W, kind) - exact
    return np.log2(abs(coarse/fine))


# ---- Tests in scaled variables: D = 1, W = 2, so that S = b ----
for b in (0.05, 0.5, 5.0):
    # Continuous mode against a Ritz calculation with even polynomials.
    j = np.arange(7)
    J, K = np.meshgrid(j, j, indexing="ij")
    stiffness = np.where(J*K > 0, 8*J*K/(2.0*J + 2*K - 1), 0.0) + 2*b
    overlap = 2/(2.0*J + 2*K + 1)
    ritz = eigh(stiffness, overlap, eigvals_only=True)[0]
    assert abs(ritz/exact_decay(1, b, 2) - 1) < 1e-7

    # Matrix eigenvalues against the discrete mode conditions.
    for kind in ("ghost", "one-sided"):
        for N in (5, 20, 61):
            ratio = (scheme_decay(N, 1, b, 2, kind)
                     / discrete_mode_decay(N, 1, b, 2, kind))
            assert abs(ratio - 1) < 1e-8

    # Literal ghost stencil and half-cell balances.
    literal = np.min(-np.linalg.eigvals(ghost_operator(20, 1, b, 2)).real)
    ghost20 = scheme_decay(20, 1, b, 2, "ghost")
    one20 = scheme_decay(20, 1, b, 2, "one-sided")
    assert abs(literal/ghost20 - 1) < 1e-8
    assert abs(cell_balance_decay(20, 1, b, 2, 1)/ghost20 - 1) < 1e-8
    assert abs(cell_balance_decay(20, 1, b, 2, 0)/one20 - 1) < 1e-8

    # Error coefficients, with the next order removed by extrapolation.
    exact = exact_decay(1, b, 2)
    first, second = error_coefficients(1, b, 2)
    c = [(scheme_decay(N, 1, b, 2, "one-sided") - exact)*N/2
         for N in (320, 640)]
    assert abs((2*c[1] - c[0])/first - 1) < 2e-3
    c = [(scheme_decay(N, 1, b, 2, "ghost") - exact)*(N/2)**2
         for N in (40, 80)]
    assert abs((4*c[1] - c[0])/3/second - 1) < 1e-3

# Special surface strength at which the ghost scheme is of fourth order.
b_special = brentq(lambda b: mode_root(b)**2 + b**2 - 3*b, 1, 3, xtol=1e-13)
order_special = observed_order(40, 1, b_special, 2, "ghost")
assert abs(order_special - 4) < 0.1

# Very strong surface: the one-sided rule becomes second order.
order_strong = observed_order(20, 1, 1e6, 2, "one-sided")
assert abs(order_strong - 2) < 0.05

# Weak surface: the one-sided wafer behaves as if thinner by h.
weak_ratio = scheme_decay(20, 1, 1e-4, 2, "one-sided")/exact_decay(1, 1e-4, 2)
assert abs(weak_ratio - 1/(1 - 1/20)) < 1e-3

# ---- Worked example: silicon wafer, rough typical values, cm and s ----
T, mobility_n, mobility_p = 300.0, 1200.0, 450.0
W, S, tau = 300e-4, 1000.0, 200e-6
doping, excess = 5e15, 1e14
kT_volt = const.k*T/const.e
D = kT_volt*mobility_n
a, sigma = W/2, S/D
alpha = mode_root(sigma*a)/a
decay = exact_decay(D, S, W)
total = decay + 1/tau
first, second = error_coefficients(D, S, W)
next_decay = exact_decay(D, S, W, branch=1)
assert abs(scheme_decay(320, D, S, W, "ghost", mode=2)/next_decay - 1) < 1e-3

# Local error of the ghost surface row on the exact mode.
h = W/200
n0, n1 = np.cos(alpha*a), np.cos(alpha*(h - a))
local_error = 2*D*(n1 - n0 - h*sigma*n0)/h**2 + D*alpha**2*n0
assert abs(local_error/(-D*h*alpha**2*sigma*n0/3) - 1) < 0.01

order_ghost = observed_order(80, D, S, W, "ghost")
order_one = observed_order(80, D, S, W, "one-sided")
assert abs(order_ghost - 2) < 0.03
assert abs(order_one - 1) < 0.03


def smallest_mesh(kind, tolerance):
    for N in range(4, 3000):
        if abs(scheme_decay(N, D, S, W, kind) - decay)/total < tolerance:
            return N
    raise AssertionError("no mesh reached the tolerance")


N_ghost = smallest_mesh("ghost", 1e-3)
N_one = smallest_mesh("one-sided", 1e-3)
assert abs(N_one/(first*W/total/1e-3) - 1) < 0.02


def fitted_S(N):
    """S that makes the one-sided scheme reproduce the true rate."""
    return brentq(lambda s: scheme_decay(N, D, s, W, "one-sided") - decay,
                  0.2*S, 2*S, xtol=1e-6)


assert abs((fitted_S(200) - S)/(-D*alpha**2*W/200/2) - 1) < 0.02

# Crank-Nicolson transient from a uniform start, mean density observed.
N_time, dt = 20, 0.5e-6
A = ghost_operator(N_time, D, S, W) - np.eye(N_time + 1)/tau
unit = np.eye(N_time + 1)
step = np.linalg.solve(unit - dt/2*A, unit + dt/2*A)
weights = np.full(N_time + 1, 1/N_time)
weights[[0, -1]] /= 2
density = np.ones(N_time + 1)
means = []
for _ in range(301):
    means.append(weights @ density)
    density = step @ density
slope = np.log(means[200]/means[300])/(100*dt)
semi = scheme_decay(N_time, D, S, W, "ghost") + 1/tau
time_bias = (semi*dt)**2/12
assert abs((slope/semi - 1)/time_bias - 1) < 0.01

# ---- Sizes of neglected effects, as changes of the total rate ----


def change(D_new=D, S_new=S, W_new=W):
    return 100*((exact_decay(D_new, S_new, W_new) + 1/tau)/total - 1)


D_p = kT_volt*mobility_p
holes = doping + excess
D_ambipolar = (excess + holes)/(excess/D_p + holes/D)
n_i, eps_r, mass_ratio, radius = 1e10, 11.7, 0.26, 5.0
fermi_volt = kT_volt*np.log(doping/n_i)
depletion = 100*np.sqrt(4*eps_r*const.epsilon_0*fermi_volt
                        / (const.e*doping*1e6))
mobility_exponent = -2.4
D_hot = D*((T + 10)/T)**(1 + mobility_exponent)
rim_rate = D*(jn_zeros(0, 1)[0]/radius)**2
v_thermal = 100*np.sqrt(8*const.k*T/(np.pi*mass_ratio*const.m_e))

print(f"Temperature: {T:.0f} K; electron mobility: {mobility_n:.0f} cm2/Vs")
print(f"Thickness W: {W*1e4:.0f} um; surface velocity S: {S:.0f} cm/s")
print(f"Bulk lifetime: {tau*1e6:.0f} us; doping: {doping:.1e} cm^-3")
print(f"Diffusion coefficient D: {D:.3f} cm2/s")
print(f"Surface strength b = S W/(2D): {sigma*a:.5f}")
print(f"Root z = alpha W/2: {alpha*a:.6f}")
print(f"Wavenumber alpha: {alpha:.4f} cm^-1")
print(f"Surface decay rate D alpha^2: {decay:.2f} s^-1")
print(f"Total decay rate: {total:.2f} s^-1")
print(f"Effective lifetime: {1e6/total:.4f} us")
print(f"Next even mode, surface rate: {next_decay:.4e} s^-1")
print(f"Settling time 1/(rate gap): {1e6/(next_decay - decay):.4f} us")
print(f"One-sided error coefficient: {first:.4e} s^-1 cm^-1")
print(f"Ghost error coefficient: {second:.4e} s^-1 cm^-2")
print("Surface decay rates (s^-1) and signed errors (s^-1):")
print("N, h(um), ghost rate, ghost error, one-sided rate, one-sided error")
for N in (10, 20, 40, 80, 160):
    rg = scheme_decay(N, D, S, W, "ghost")
    ro = scheme_decay(N, D, S, W, "one-sided")
    print(f"{N:4d} {W*1e4/N:7.3f} {rg:10.2f} {rg - decay:9.4f}"
          f" {ro:10.2f} {ro - decay:9.3f}")
print(f"Observed order, ghost, N 80 to 160: {order_ghost:.4f}")
print(f"Observed order, one-sided, N 80 to 160: {order_one:.4f}")
print(f"Smallest N for 0.1 % of total rate, ghost: {N_ghost}")
print(f"Smallest N for 0.1 % of total rate, one-sided: {N_one}")
print(f"S fitted with one-sided scheme, N = 20: {fitted_S(20):.2f} cm/s")
print(f"Predicted first-order shift of S: {-D*alpha**2*W/40:.2f} cm/s")
print(f"Special b with fourth-order ghost scheme: {b_special:.5f}")
print(f"S at that b for this wafer: {b_special*D/a:.1f} cm/s")
print(f"Observed order there, N 40 to 80: {order_special:.4f}")
print(f"One-sided order at b = 1e6, N 20 to 40: {order_strong:.4f}")
print(f"Weak surface, N = 20, one-sided/exact rate: {weak_ratio:.5f}")
print(f"Crank-Nicolson: N = {N_time}, time step {dt*1e6:.1f} us")
print(f"Semi-discrete total rate: {semi:.3f} s^-1")
print(f"Rate seen in the transient: {slope:.3f} s^-1")
print(f"Predicted relative time-step bias: {time_bias:.3e}")
print("Neglected effects, change of total rate:")
print(f"Excess density {excess:.0e} cm^-3, hole mobility {mobility_p:.0f}"
      " cm2/Vs")
print(f"Ambipolar D: {D_ambipolar:.3f} cm2/s; change"
      f" {change(D_new=D_ambipolar):.3f} %")
print(f"Inputs: n_i {n_i:.0e} cm^-3, relative permittivity {eps_r}")
print(f"Maximum depletion width: {depletion*1e4:.3f} um")
print(f"Both depletion layers removed from W: {change(W_new=W-2*depletion):.3f} %")
print(f"S larger by 10 %: {change(S_new=1.1*S):.3f} %")
print(f"10 K warmer, mobility exponent {mobility_exponent}, D only:"
      f" {change(D_new=D_hot):.3f} %")
print(f"Rim bound, radius {radius*10:.0f} mm: {rim_rate:.3f} s^-1,"
      f" {100*rim_rate/total:.4f} %")
print(f"Thermal flux velocity v/4, mass {mass_ratio} m_e:"
      f" {v_thermal/4:.3e} cm/s")
print(f"S divided by thermal flux velocity: {4*S/v_thermal:.2e}")
print("finished without a failed check")
```

Output:

```
Temperature: 300 K; electron mobility: 1200 cm2/Vs
Thickness W: 300 um; surface velocity S: 1000 cm/s
Bulk lifetime: 200 us; doping: 5.0e+15 cm^-3
Diffusion coefficient D: 31.022 cm2/s
Surface strength b = S W/(2D): 0.48352
Root z = alpha W/2: 0.644011
Wavenumber alpha: 42.9341 cm^-1
Surface decay rate D alpha^2: 57184.65 s^-1
Total decay rate: 62184.65 s^-1
Effective lifetime: 16.0811 us
Next even mode, surface rate: 1.4902e+06 s^-1
Settling time 1/(rate gap): 0.6978 us
One-sided error coefficient: 1.3967e+06 s^-1 cm^-1
Ghost error coefficient: 6.2232e+06 s^-1 cm^-2
Surface decay rates (s^-1) and signed errors (s^-1):
N, h(um), ghost rate, ghost error, one-sided rate, one-sided error
  10  30.000   57240.86   56.2050   61707.46  4522.808
  20  15.000   57198.67   14.0145   59359.86  2175.204
  40   7.500   57188.15    3.5013   58251.86  1067.205
  80   3.750   57185.53    0.8752   57713.29   528.639
 160   1.875   57184.87    0.2188   57447.75   263.095
Observed order, ghost, N 80 to 160: 2.0001
Observed order, one-sided, N 80 to 160: 1.0067
Smallest N for 0.1 % of total rate, ghost: 10
Smallest N for 0.1 % of total rate, one-sided: 675
S fitted with one-sided scheme, N = 20: 956.82 cm/s
Predicted first-order shift of S: -42.89 cm/s
Special b with fourth-order ghost scheme: 2.47555
S at that b for this wafer: 5119.8 cm/s
Observed order there, N 40 to 80: 4.0009
One-sided order at b = 1e6, N 20 to 40: 1.9991
Weak surface, N = 20, one-sided/exact rate: 1.05263
Crank-Nicolson: N = 20, time step 0.5 us
Semi-discrete total rate: 62198.667 s^-1
Rate seen in the transient: 62203.681 s^-1
Predicted relative time-step bias: 8.060e-05
Neglected effects, change of total rate:
Excess density 1e+14 cm^-3, hole mobility 450 cm2/Vs
Ambipolar D: 30.059 cm2/s; change -0.428 %
Inputs: n_i 1e+10 cm^-3, relative permittivity 11.7
Maximum depletion width: 0.419 um
Both depletion layers removed from W: 0.295 %
S larger by 10 %: 7.740 %
10 K warmer, mobility exponent -2.4, D only: -0.626 %
Rim bound, radius 50 mm: 7.176 s^-1, 0.0115 %
Thermal flux velocity v/4, mass 0.26 m_e: 5.276e+06 cm/s
S divided by thermal flux velocity: 1.90e-04
finished without a failed check
```
